# Linear programming test for reachable cation compositions in atomic layer deposition: a program that tests the result

```python
# Result under test: with fixed additive metal uptakes, a target composition x
# is either A w for some w >= 0 (reachable, cycle fractions w/sum(w)), or there
# is a vector y with y.a_j >= 0 for every cycle j and y.x < 0 (impossible).
# Both answers come from the dual pair
#   r = min_{w>=0} |x - A w|_1 = max { -y.x : A^T y >= 0, |y_i| <= 1 }.
# A: uptake matrix, rows In, Ga, Zn, columns cycle types, atoms per nm^2 per cycle
# x: target cation fractions;  w: cycles per deposited metal atom per nm^2
import itertools
from fractions import Fraction
import numpy as np
from scipy.optimize import linprog, nnls

rng = np.random.default_rng(7)


def shortfall(A, x):
    """Least absolute residual and its nonnegative cycle weights."""
    m, n = A.shape
    cost = np.concatenate([np.zeros(n), np.ones(2 * m)])
    res = linprog(cost, A_eq=np.hstack([A, np.eye(m), -np.eye(m)]), b_eq=x,
                  bounds=(0, None), method="highs")
    assert res.status == 0
    return res.fun, res.x[:n]


def certificate(A, x):
    """Most violated homogeneous inequality obeyed by all cycles."""
    res = linprog(x, A_ub=-A.T, b_ub=np.zeros(A.shape[1]),
                  bounds=(-1, 1), method="highs")
    assert res.status == 0
    return -res.fun, res.x


def fastest(A, x):
    """Fewest cycles per deposited metal atom at exact composition."""
    res = linprog(np.ones(A.shape[1]), A_eq=A, b_eq=x,
                  bounds=(0, None), method="highs")
    assert res.status == 0
    return res.x


def subset_search(A, x):
    """Independent road: try every square subset of columns; least sum(w)."""
    m, n = A.shape
    best = np.inf
    for cols in itertools.combinations(range(n), m):
        B = A[:, cols]
        if abs(np.linalg.det(B)) < 1e-12:
            continue
        w = np.linalg.solve(B, x)
        if w.min() >= -1e-10:
            best = min(best, w.sum())
    return best


def integer_recipes(n_types, max_cycles):
    grid = np.indices((max_cycles + 1,) * n_types).reshape(n_types, -1).T
    total = grid.sum(axis=1)
    return grid[(total > 0) & (total <= max_cycles)]


def composition_error(A, counts, x):
    dep = counts @ A.T
    return np.abs(dep / dep.sum(axis=1, keepdims=True) - x).max(axis=1)


def shortest_exact(A, x, max_cycles):
    rec = integer_recipes(A.shape[1], max_cycles)
    good = rec[composition_error(A, rec, x) < 1e-10]
    assert len(good) > 0
    return good[np.argmin(good.sum(axis=1))]


# ---- random cycle sets: LP verdict against subset enumeration and projection
n_yes = n_no = 0
worst_gap = 0.0
for trial in range(240):
    m = 3 + trial % 2
    n = int(rng.integers(5, 8))
    R = 5 * rng.random((m, n)) ** 3 + 0.01
    t = rng.dirichlet(np.ones(m))
    r, w = shortfall(R, t)
    d, y = certificate(R, t)
    worst_gap = max(worst_gap, abs(r - d))
    reachable = r < 1e-7
    assert reachable == np.isfinite(subset_search(R, t))
    if reachable:
        n_yes += 1
        assert np.abs(R @ w - t).max() < 1e-6 and w.min() > -1e-9
    else:
        n_no += 1
        assert (R.T @ y).min() > -1e-6 and y @ t < 0
        p = R @ nnls(R, t)[0]
        z = p - t                      # normal from the nearest cone point
        assert (R.T @ z).min() > -1e-8
        assert abs(z @ p) < 1e-8 and abs(z @ t + z @ z) < 1e-8
assert worst_gap < 1e-6 and n_yes > 20 and n_no > 20

# ---- worked example: indium gallium zinc oxide
metals = ["In", "Ga", "Zn"]
names = ["ZnO", "InO", "InGaO", "GaZnO"]
A = np.array([[0.0, 3.0, 2.0, 0.0],
              [0.0, 0.0, 1.6, 1.5],
              [6.0, 0.0, 0.0, 3.0]])
cation_density = 36.0                  # rough, metal atoms per nm^3
x111 = np.array([1.0, 1.0, 1.0]) / 3
x132 = np.array([1.0, 3.0, 2.0]) / 6

r111, _ = shortfall(A, x111)
assert r111 < 1e-8
w111 = fastest(A, x111)
assert np.abs(A @ w111 - x111).max() < 1e-8
assert abs(w111.sum() - subset_search(A, x111)) < 1e-8
assert np.count_nonzero(w111 > 1e-9) <= 3
f111 = w111 / w111.sum()
atom_share = A.sum(axis=0) * w111
n111 = shortest_exact(A, x111, 22)
assert np.abs(n111 / n111.sum() - f111).max() < 1e-7

r132, w132 = shortfall(A, x132)
d132, y132 = certificate(A, x132)
assert r132 > 1e-3 and abs(r132 - d132) < 1e-8
assert not np.isfinite(subset_search(A, x132))
# certificate checked without rounding error
y_exact = [Fraction(float(v)).limit_denominator(100) for v in y132]
A_exact = [[Fraction(str(v)) for v in row] for row in A]
cycle_products = [sum(y_exact[i] * A_exact[i][j] for i in range(3))
                  for j in range(4)]
target_product = sum(a * b for a, b in
                     zip(y_exact, [Fraction(1, 6), Fraction(1, 2), Fraction(1, 3)]))
assert min(cycle_products) >= 0 and target_product < 0
assert abs(float(target_product) + r132) < 1e-8
closest = A @ w132
# brute force over all recipes of up to 12 cycles, each with its best scale
rec12 = integer_recipes(4, 12)
dep12 = rec12 @ A.T
best_residual = np.inf
for i in range(3):
    ok = dep12[:, i] > 0
    scale = x132[i] / dep12[ok, i]
    resid = np.abs(x132 - scale[:, None] * dep12[ok]).sum(axis=1)
    best_residual = min(best_residual, resid.min())
assert abs(best_residual - r132) < 1e-8

# ---- repair: a new cycle must violate the certificate
ga_cycle = np.array([0.0, 2.4, 0.0])
useless_cycle = np.array([2.0, 1.0, 1.0])
assert y132 @ ga_cycle < 0 and y132 @ useless_cycle > 0
A_ga = np.column_stack([A, ga_cycle])
assert shortfall(A_ga, x132)[0] < 1e-8
assert shortfall(np.column_stack([A, useless_cycle]), x132)[0] > 1e-3
w_fix = fastest(A_ga, x132)
assert abs(w_fix.sum() - subset_search(A_ga, x132)) < 1e-8
f_fix = w_fix / w_fix.sum()
n_fix = shortest_exact(A_ga, x132, 10)
assert np.abs(n_fix / n_fix.sum() - f_fix).max() < 1e-7

# ---- uptake error at which each verdict can change
alpha = float(-y_exact[0] / y_exact[1])   # Ga <= alpha In + beta Zn
beta = float(-y_exact[2] / y_exact[1])


def threshold_formula(x):
    k = x[1] / (alpha * x[0] + beta * x[2])
    k = max(k, 1 / k)
    return (k - 1) / (k + 1)


def threshold_bisection(x, ga_sign):
    start = shortfall(A, x)[0] < 1e-7
    lo, hi = 0.0, 0.6
    for _ in range(24):
        mid = (lo + hi) / 2
        fac = np.array([1 - ga_sign * mid, 1 + ga_sign * mid, 1 - ga_sign * mid])
        same = (shortfall(A * fac[:, None], x)[0] < 1e-7) == start
        lo, hi = (mid, hi) if same else (lo, mid)
    return lo


def unreachable_corners(x, delta):
    where = np.argwhere(A > 0)
    count = 0
    for signs in itertools.product([-1, 1], repeat=len(where)):
        B = A.copy()
        for (i, j), s in zip(where, signs):
            B[i, j] *= 1 + s * delta
        count += shortfall(B, x)[0] > 1e-7
    return count, 2 ** len(where)


delta_yes = threshold_bisection(x111, -1)
delta_no = threshold_bisection(x132, +1)
assert abs(delta_yes - threshold_formula(x111)) < 1e-5
assert abs(delta_no - threshold_formula(x132)) < 1e-5
assert unreachable_corners(x111, delta_yes - 0.005)[0] == 0
bad132, n_corners = unreachable_corners(x132, delta_no - 0.005)
assert bad132 == n_corners
surface_effect = 0.20                  # rough size of order-dependent uptake
bad111, _ = unreachable_corners(x111, surface_effect)
assert bad111 > 0

# order-dependent growth: uptake factor depends on the present and previous cycle
k_surface = (1 + surface_effect) / (1 - surface_effect)
max_ratio = 0.0
for _ in range(4000):
    table = 1 + surface_effect * rng.choice([-1, 1], size=(4, 4, 3))
    seq = rng.integers(0, 4, size=6)
    dep = sum(A[:, seq[q]] * table[seq[q], seq[q - 1]] for q in range(6))
    max_ratio = max(max_ratio, dep[1] / (alpha * dep[0] + beta * dep[2]))
needed_ratio = x132[1] / (alpha * x132[0] + beta * x132[2])
assert 1 < max_ratio <= k_surface + 1e-12 < needed_ratio

# ---- other neglected effects for the 1:1:1 supercycle
rec10 = integer_recipes(4, 10)
err10 = composition_error(A, rec10, x111)
short = rec10[np.argmin(err10)]
N = int(n111.sum())
blocked = [j for j in (2, 3, 0, 1) for _ in range(n111[j])]
spread, placed = [], np.zeros(4)
for q in range(N):
    j = int(np.argmax(n111 * (q + 1) / N - placed))
    spread.append(j)
    placed[j] += 1
assert np.array_equal(placed, n111)


def deposit(order, zn_factor):
    """Periodic supercycle; Zn uptake scaled after a cycle without Zn."""
    total = np.zeros(3)
    for q, j in enumerate(order):
        a = A[:, j].copy()
        if A[2, order[q - 1]] == 0:
            a[2] *= zn_factor
        total += a
    return total


def modulation(order, window):
    worst = 0.0
    for q in range(len(order)):
        dep = sum(A[:, order[(q + s) % len(order)]] for s in range(window))
        worst = max(worst, np.abs(dep / dep.sum() - x111).max())
    return worst


dep111 = deposit(spread, 1.0)
assert np.abs(dep111 / dep111.sum() - x111).max() < 1e-12
window = 8
mod_spread, mod_blocked = modulation(spread, window), modulation(blocked, window)
assert mod_spread < mod_blocked
zn_spread = deposit(spread, 1 - surface_effect)
zn_blocked = deposit(blocked, 1 - surface_effect)
zn_spread, zn_blocked = zn_spread / zn_spread.sum(), zn_blocked / zn_blocked.sum()
assert abs(zn_spread[2] - zn_blocked[2]) > 1e-3


def show(v, digits=4):
    return " ".join(f"{abs(a) if abs(a) < 1e-9 else a:.{digits}f}" for a in v)


print("random tests: reachable", n_yes, " impossible", n_no)
print(f"largest primal-dual gap in random tests: {worst_gap:.1e}")
print("uptakes In Ga Zn (atoms/nm^2 per cycle):")
for j, name in enumerate(names):
    print(f"  {name:6s} {show(A[:, j], 1)}  growth {A[:, j].sum()/cation_density:.3f} nm")
print(f"  added GaO cycle {show(ga_cycle, 1)}  growth {ga_cycle.sum()/cation_density:.3f} nm")
print(f"rough cation density: {cation_density:.0f} nm^-3")
print("cycle order in lists below:", " ".join(names), "(GaO)")
print("TARGET 1:1:1")
print("weights w (nm^2):", show(w111))
print("cycle fractions:", show(f111))
print("share of metal atoms by cycle:", show(atom_share))
print("shortest exact supercycle, counts:", n111, "total", N)
print("deposit In Ga Zn (atoms/nm^2):", show(dep111, 1))
print(f"supercycle thickness: {dep111.sum()/cation_density:.2f} nm")
print("TARGET 1:3:2, four cycles")
print("target fractions:", show(x132))
print(f"shortfall r (atoms per target metal atom): {r132:.4f}")
print("certificate y (In Ga Zn):", " ".join(str(v) for v in y_exact))
print("y.a for each cycle (atoms/nm^2):", show([float(v) for v in cycle_products], 2))
print("y.x for the target:", target_product)
print(f"composition bound: Ga <= {alpha:.2f} In + {beta:.2f} Zn")
print("deposit of least residual, unnormalized:", show(closest))
print("same deposit as cation fractions:", show(closest / closest.sum()))
print(f"best residual, all recipes up to 12 cycles: {best_residual:.4f}")
print("TARGET 1:3:2 with GaO cycle added")
print(f"y.a of GaO cycle: {y132 @ ga_cycle:.2f} atoms/nm^2")
print("cycle fractions:", show(f_fix))
print("shortest exact supercycle, counts:", n_fix, "total", n_fix.sum())
print("NEGLECTED EFFECTS")
print(f"uptake error that can undo 'reachable' (1:1:1): {100*delta_yes:.1f} %")
print(f"uptake error that can undo 'impossible' (1:3:2): {100*delta_no:.1f} %")
print(f"assumed rough surface effect: {100*surface_effect:.0f} %")
print(f"1:1:1 lost in {bad111} of {n_corners} extreme uptake sets at that size")
print(f"Ga/({alpha:.1f} In+{beta:.1f} Zn): largest seen {max_ratio:.3f}, "
      f"limit {k_surface:.3f}, needed {needed_ratio:.3f}")
print("best 1:1:1 recipe up to 10 cycles:", short, f"error {err10.min():.4f}")
print(f"depth window: {window} cycles, mean {window*dep111.sum()/N/cation_density:.2f} nm")
print(f"largest fraction deviation: spread {mod_spread:.3f}, blocked {mod_blocked:.3f}")
print("fractions with Zn loss, spread order:", show(zn_spread))
print("fractions with Zn loss, blocked order:", show(zn_blocked))
print("every check passed")
```

It prints:

```
random tests: reachable 73  impossible 167
largest primal-dual gap in random tests: 1.4e-14
uptakes In Ga Zn (atoms/nm^2 per cycle):
  ZnO    0.0 0.0 6.0  growth 0.167 nm
  InO    3.0 0.0 0.0  growth 0.083 nm
  InGaO  2.0 1.6 0.0  growth 0.100 nm
  GaZnO  0.0 1.5 3.0  growth 0.125 nm
  added GaO cycle 0.0 2.4 0.0  growth 0.067 nm
rough cation density: 36 nm^-3
cycle order in lists below: ZnO InO InGaO GaZnO (GaO)
TARGET 1:1:1
weights w (nm^2): 0.0333 0.0000 0.1667 0.0444
cycle fractions: 0.1364 0.0000 0.6818 0.1818
share of metal atoms by cycle: 0.2000 0.0000 0.6000 0.2000
shortest exact supercycle, counts: [ 3  0 15  4] total 22
deposit In Ga Zn (atoms/nm^2): 30.0 30.0 30.0
supercycle thickness: 2.50 nm
TARGET 1:3:2, four cycles
target fractions: 0.1667 0.5000 0.3333
shortfall r (atoms per target metal atom): 0.2000
certificate y (In Ga Zn): 4/5 -1 1/2
y.a for each cycle (atoms/nm^2): 3.00 2.40 0.00 0.00
y.x for the target: -1/5
composition bound: Ga <= 0.80 In + 0.50 Zn
deposit of least residual, unnormalized: 0.1667 0.3000 0.3333
same deposit as cation fractions: 0.2083 0.3750 0.4167
best residual, all recipes up to 12 cycles: 0.2000
TARGET 1:3:2 with GaO cycle added
y.a of GaO cycle: -2.40 atoms/nm^2
cycle fractions: 0.0000 0.0000 0.3000 0.4000 0.3000
shortest exact supercycle, counts: [0 0 3 4 3] total 10
NEGLECTED EFFECTS
uptake error that can undo 'reachable' (1:1:1): 13.0 %
uptake error that can undo 'impossible' (1:3:2): 25.0 %
assumed rough surface effect: 20 %
1:1:1 lost in 4 of 64 extreme uptake sets at that size
Ga/(0.8 In+0.5 Zn): largest seen 1.389, limit 1.500, needed 1.667
best 1:1:1 recipe up to 10 cycles: [0 1 3 3] error 0.0073
depth window: 8 cycles, mean 0.91 nm
largest fraction deviation: spread 0.137, blocked 0.424
fractions with Zn loss, spread order: 0.3571 0.3571 0.2857
fractions with Zn loss, blocked order: 0.3356 0.3356 0.3289
every check passed
```
